\section*{Spin-lock-induced crossing and the two-thirds limit for nearly equivalent spins, part 2}

A spin lock turns the magnetisation of two nearly equivalent spins $1/2$ in a liquid into singlet order; after storage, a second lock turns it back. The question is how much returns.

Spin operators are dimensionless, $F_a=I_{1a}+I_{2a}$, and Hamiltonians are in Hz, with $U(t)=e^{-2\pi i H t}$. The scalar coupling is $J$ (positive until its sign is discussed), the shift difference is $\Delta\nu>0$, and $r=\Delta\nu/J$. The lock, along $x$ at the mean resonance frequency, has nutation frequency $\nu_n$:
\begin{equation}
H=J\,\mathbf I_1\!\cdot\mathbf I_2+\frac{\Delta\nu}{2}D+\nu_nF_x,\qquad D=I_{1z}-I_{2z}.
\label{eq:H}
\end{equation}
With $\alpha,\beta$ the states $I_z=\pm1/2$, $|S\rangle=(\alpha\beta-\beta\alpha)/\sqrt2$ and $D|S\rangle=|T_0^z\rangle=(\alpha\beta+\beta\alpha)/\sqrt2$. The triplet states $T_m$ are quantised along $x$: $F_x|T_m\rangle=m|T_m\rangle$. For $\Delta\nu=0$, $E(T_m)=J/4+m\nu_n$ and $E(S)=-3J/4$, so $S$ and $T_-$ cross at $\nu_n=J$. With $\delta=\nu_n-J$ and $\Omega=\Delta\nu/\sqrt2$, the two-level transfer probability is
\begin{equation}
p(t)=\frac{\Omega^2}{\Omega^2+\delta^2}\,\sin^2\!\left(\pi\sqrt{\Omega^2+\delta^2}\;t\right).
\label{eq:p}
\end{equation}
At the match it is first complete at
\begin{equation}
\boxed{\;\tau=\frac1{2\Omega}=\frac{1}{\sqrt2\,\Delta\nu}\;}
\label{eq:tau}
\end{equation}
The distant level $T_+$ shifts the crossing to $J+s$, $s=\Delta\nu^2/(16J)$.

The deviation density operator $\rho$ omits the identity and a common factor, so populations may be negative. Initially $\rho=F_x=|T_+\rangle\langle T_+|-|T_-\rangle\langle T_-|$; "excess" and "deficit" refer to this form. With $P_S=|S\rangle\langle S|$ and $P_T=1-P_S$, singlet order is
\begin{equation}
Q=P_S-\frac{P_T}{3}=\frac43P_S-\frac13 .
\label{eq:Q}
\end{equation}
The first pulse leaves singlet deviation $-p$, or $-q$ with all four levels:
\begin{equation}
q=-\langle S|UF_xU^\dagger|S\rangle
=|\langle S|U|T_-\rangle|^2-|\langle S|U|T_+\rangle|^2 .
\label{eq:q}
\end{equation}
At $\nu_n=J$ and $t=\tau$,
\begin{equation}
q\simeq1-\frac{r^2}{128}-\frac{r^2}{32}-\frac{r^2}{32}=1-\frac{9r^2}{128}.
\label{eq:qr}
\end{equation}

The example has $J=20$ Hz, $\Delta\nu=2$ Hz and $r=0.1$. "Exact" values use the full four-level Hamiltonian, without relaxation during the pulses, field inhomogeneity or further spins.

\subsection{What survives storage}

After a complete first pulse the population deviations of $(T_+,T_0,T_-,S)$ are $(1,0,0,-1)$. This operator is not pure singlet order, because the three triplet populations differ. During storage they become equal, and any coherence between singlet and triplet is lost. The following two arguments describe this filter.

\paragraph{Average over rotations.} Suppose that $\rho$ is averaged over all common rotations of the two spins, and call the result $X$. A further rotation merely reorders the average, so $X$ is unchanged by every rotation. Taking small angles shows that $X$ commutes with $F_x$, $F_y$ and $F_z$, and hence with $F_\pm=F_x\pm iF_y$.

Use for the moment triplet states $T_m^z$ quantised along $z$. Commutation with $F_z$ allows $X|S\rangle=a|S\rangle+b|T_0^z\rangle$ and $X|T_{+}^z\rangle=x|T_{+}^z\rangle$. Since $F_+|S\rangle=0$,
\begin{equation}
0=XF_+|S\rangle=F_+X|S\rangle=\sqrt2\,b\,|T_+^z\rangle ,
\end{equation}
and therefore $b=0$. Applying $F_-$ to $|T_+^z\rangle$ once and then again produces the other two triplet states. Because $X$ commutes with $F_-$, they have the same eigenvalue $x$. Thus $X=aP_S+xP_T$.

Rotations leave the singlet population unchanged, so $a=\langle S|\rho|S\rangle$. They also preserve the trace. For a traceless $\rho$ this means $a+3x=0$, and
\begin{equation}
\rho\;\longrightarrow\;\langle S|\rho|S\rangle\left(P_S-\frac{P_T}{3}\right)=\langle S|\rho|S\rangle\,Q .
\label{eq:filter}
\end{equation}

\paragraph{Relaxation in a common random field.} A rapidly fluctuating isotropic field that is the same at both spins gives, with a rate constant $\kappa$,
\begin{equation}
\dot\rho=-2\pi i[J\,\mathbf I_1\!\cdot\mathbf I_2,\rho]-\frac\kappa2\sum_{a}[F_a,[F_a,\rho]] .
\end{equation}
The coherent term does not change $\mathrm{Tr}\,\rho^2$. For the other term, use $\mathrm{Tr}(\rho[F_a,Y])=-\mathrm{Tr}([F_a,\rho]Y)$ with $Y=[F_a,\rho]$. Since $Y$ is anti-Hermitian, $-Y^2=Y^\dagger Y$, and
\begin{equation}
\frac{d}{dt}\mathrm{Tr}\,\rho^2=-\kappa\sum_a\mathrm{Tr}\left([F_a,\rho]^\dagger[F_a,\rho]\right)\le0 .
\end{equation}
The decay stops when $\rho$ commutes with all three $F_a$, which is the condition met by $X$ above. The singlet population is conserved throughout because $P_S$ commutes with every $F_a$ and with the coupling. The end point is again Eq.~\eqref{eq:filter}. A numerical test finds the same stored operator from both routes.

This relaxation model has $\Delta\nu=0$ during storage and no difference between the fields at the two spins. A difference between those fields acts unequally on the spins and can convert singlet into triplet. If such processes reduce the stored coefficient of $Q$ by a factor $\eta$, they multiply the final signal by $\eta$, since everything after the filter is linear in that coefficient.

\subsection{Mixing during free evolution}

With the lock off but the shift difference present, $S$ is not an eigenstate. The operator $D$ takes $S$ to $T_0^z$ and back, and it gives zero on $\alpha\alpha$ and $\beta\beta$. The states $S$ and $T_0^z$ therefore form a closed two-level system with energy difference $J$ and coupling $\Delta\nu/2$. The formula for $p$ applies with $\Omega\to\Delta\nu$ and $\delta\to J$ in magnitude:
\begin{equation}
P_{S\to T_0^z}(t)=\frac{\Delta\nu^2}{J^2+\Delta\nu^2}\,
\sin^2\!\left(\pi\sqrt{J^2+\Delta\nu^2}\;t\right).
\end{equation}
The largest value in the example is $4/404=0.0099$. This is the depth of a coherent oscillation, not the total storage loss. When triplet relaxation acts at the same time, population that is momentarily in $T_0^z$ can be redistributed, and the loss can accumulate. The ideal filter assumes that this leakage is negligible over the storage time. For the example this holds only roughly. The lowest eigenstate contains $T_0^z$ with probability about $r^2/4$, and in the common-field model with $\Delta\nu$ retained and $\kappa\ll J$ singlet order decays at a rate of about $\tfrac23\kappa r^2$, while the slowest of the unwanted terms decays at the rate $\kappa$. After a storage time $5/\kappa$ the round-trip yield is then $0.643$, against $0.667$ when $\Delta\nu=0$ during storage. This loss is much larger than the order-$r^2$ pulse correction given below and belongs in the factor $\eta$. Uninterrupted free evolution cannot replace the lock, whatever the value of $r$. It connects $S$ only with $T_0^z$, and $F_x$ has no matrix elements within this pair of states. Starting from $F_x$, the singlet population deviation therefore stays zero.

\subsection{The return pulse and the factor two thirds}

After a complete first pulse and the filter, the density operator is $-Q$. Its populations, and those after an identical second pulse, are
\begin{center}
\begin{tabular}{lcccc}
 & $T_+$ & $T_0$ & $T_-$ & $S$\\
after the first pulse & $1$ & $0$ & $0$ & $-1$\\
after the filter & $1/3$ & $1/3$ & $1/3$ & $-1$\\
after the second pulse & $1/3$ & $1/3$ & $-1$ & $1/3$
\end{tabular}
\end{center}
The recovered magnetisation is the population of $T_+$ minus that of $T_-$:
\begin{equation}
\mathrm{Tr}(F_x\rho)=\frac13-(-1)=\frac43 .
\end{equation}
The initial value was $\mathrm{Tr}(F_x^2)=1+1=2$. The round-trip yield is therefore
\begin{equation}
\boxed{\;f=\frac{4/3}{2}=\frac23\;}
\end{equation}
and the recovered magnetisation has its original sign.

The table shows where the missing third goes. Half of the initial magnetisation was the deficit in $T_-$, which is stored in the singlet and returns in full. The other half was the excess in $T_+$. The filter spreads this excess over three triplet states, and only the third left in $T_+$ contributes to the final signal. The loss is $\tfrac12\times\tfrac23=\tfrac13$.

\paragraph{Incomplete pulses.} Let the two-level transfer probabilities of the pulses be $p_1$ and $p_2$. The filtered state is $-p_1Q$. The second pulse acts on its singlet part; the identity part of $Q$ gives no magnetisation because $\mathrm{Tr}\,F_x=0$. Hence
\begin{align}
\mathrm{Tr}(F_xU(-p_1Q)U^\dagger)
&=-\frac43p_1\langle S|U^\dagger F_xU|S\rangle\nonumber\\
&=-\frac43p_1(-p_2)=\frac43p_1p_2,
\end{align}
where a fraction $p_2$ of the singlet has gone to $T_-$, whose magnetisation is $-1$. Division by 2 gives
\begin{equation}
f=\frac23\,p_1p_2 .
\label{eq:fp}
\end{equation}
If both pulses last $\tau/2$, then $p_1=p_2=\sin^2(\pi/4)=1/2$ and $f=1/6=0.167$. The exact four-level result is $0.166$.

\paragraph{Including all four levels.} The Hamiltonian is a real symmetric matrix in the $z$ product basis, so its propagator is symmetric and $U^\dagger=U^*$. The states and $F_x$ are real in this basis. Complex conjugation then gives $\langle S|U^\dagger F_xU|S\rangle=\langle S|UF_xU^\dagger|S\rangle=-q$. For two identical pulses and the ideal filter,
\begin{equation}
f=\frac23q^2\simeq\frac23\left(1-\frac{9r^2}{64}\right).
\end{equation}
The equality holds for the Hamiltonian used here without relaxation; the second form is the leading correction at $\nu_n=J$ and $t=\tau$. In the example $q=0.99931$ and $f=\tfrac23\times0.99931^2=0.66575$.

\subsection{Why no other pair of pulses does better}

The factor $2/3$ is a limit set by the filter, not a defect of this particular lock. Replace the first pulse by any unitary $U$ and the second by any unitary $V$. The stored coefficient is
\begin{equation}
c=\langle S|UF_xU^\dagger|S\rangle=\langle u|F_x|u\rangle,\qquad |u\rangle=U^\dagger|S\rangle .
\end{equation}
The eigenvalues of $F_x$ are $1,0,0,-1$, so its expectation value in a normalised state satisfies $|c|\le1$. For the return,
\begin{equation}
\mathrm{Tr}(F_xVQV^\dagger)=\frac43\langle v|F_x|v\rangle,\qquad |v\rangle=V|S\rangle ,
\end{equation}
and its magnitude is at most $4/3$. Consequently,
\begin{equation}
|f|=\frac{|c|\,|\mathrm{Tr}(F_xVQV^\dagger)|}{2}\le\frac12\times1\times\frac43=\frac23 .
\end{equation}
Equality requires both $|u\rangle$ and $|v\rangle$ to be extreme eigenstates of $F_x$. The matched lock uses $T_-$ for both, which is why it reaches the bound to leading order in $r$. A numerical search over arbitrary unitaries found a best yield of $0.66667$.

The bound assumes that the initial deviation is $F_x$, that the storage filter is Eq.~\eqref{eq:filter}, and that the operations before and after it are unitary on the isolated pair. It does not apply to a different initial polarisation, or to a sequence that adds fresh polarisation by relaxation.

Nor does it apply when the filter is absent. Two ideal pulses in immediate succession exchange $S$ and $T_-$ twice, restoring all populations and hence all the magnetisation. The exact yield is then $0.9998$. For an incomplete filter, suppose that the triplet populations before the second ideal pulse are $(a_+,a_0,a_-)$ and the singlet population is $-1$. The pulse puts $-1$ into $T_-$, so
\begin{equation}
f=\frac{a_++1}{2}.
\end{equation}
This runs from $1$ at $a_+=1$ to $2/3$ at $a_+=1/3$. With the same initial state, unitary pulses and no fresh polarisation, a yield above $2/3$ therefore shows that some of the signal did not pass through pure singlet order.

\subsection{Tolerance to an error in the nutation frequency}

Let both pulses have length $\tau$ and the same nutation error $\delta$. With $x=\delta/\Omega$ and $\pi\Omega\tau=\pi/2$, the two-level probability is
\begin{equation}
p=\frac{\sin^2\!\left(\tfrac\pi2\sqrt{1+x^2}\right)}{1+x^2},\qquad f=\frac23p^2 .
\end{equation}
For small $x$ the argument of the sine differs from $\pi/2$ by about $\pi x^2/4$, which changes $\sin^2$ at order $x^4$. The denominator gives the leading loss:
\begin{equation}
p\simeq1-x^2,\qquad f\simeq\frac23(1-2x^2).
\end{equation}

The yield falls to half its maximum when $p^2=1/2$. Solving this equation numerically for the example gives $|\delta|=0.816$ Hz. Since $x$ is the variable in the equation, the result scales with $\Delta\nu$:
\begin{equation}
|\delta|_{1/2}\simeq\frac{0.816}{2}\,\Delta\nu\simeq0.41\,\Delta\nu .
\end{equation}
Relative to the required nutation frequency this is $0.41\,r$, or about 4\% in the example. A smaller shift difference therefore demands both a longer pulse and a more uniform, better calibrated field.

The exact half-yield errors are $-0.803$ and $+0.828$ Hz. Their midpoint is about $0.012$ Hz, close to the crossing shift $s=\Delta\nu^2/(16J)=0.0125$ Hz. The same displacement makes the yield at $+0.5$ Hz, $0.523$, slightly larger than the yield at $-0.5$ Hz, $0.510$. In a scan from 0 to 60 Hz, the yield more than 5 Hz from the match did not exceed about $0.001$.

\subsection{Carrier offset and signs}

The derivation places the carrier at the mean resonance frequency. An offset $b$ adds $bF_z$ to the Hamiltonian. The common field then has magnitude
\begin{equation}
\sqrt{\nu_n^2+b^2}\simeq\nu_n+\frac{b^2}{2\nu_n}
\end{equation}
and is tilted from $x$ by approximately $b/\nu_n$. At $\nu_n=J$ the present formulae require $b^2/(2J)\ll\Omega$, so that the match is kept, and $|b|\ll J$, so that the lock axis remains close to $x$.

For $J<0$ the singlet lies above the unlocked triplet. The crossing level is now $T_+$, since $J/4+\nu_n=-3J/4$ gives $\nu_n=-J=|J|$. The coupling has the same magnitude, so $\tau$ is unchanged. The first pulse moves the excess of $T_+$ into the singlet and stores $+Q$. The second exchanges $S$ and $T_+$, giving $T_+$ the population $1$ and $T_-$ the population $-1/3$. The magnetisation is again $4/3$. The exact yield is the same as for positive $J$.

Reversing the phase of the second lock has a different effect. For $J>0$, a lock along $-x$ replaces $\nu_nF_x$ by $-\nu_nF_x$ and brings $T_+$ to the singlet. Starting from $-Q$, the second pulse leaves $-1$ in $T_+$ and $1/3$ in $T_-$. The recovered magnetisation is $-4/3$: its size is unchanged and its sign is reversed.

\subsection{Procedure}

\begin{enumerate}
\item Set the carrier to the mean resonance frequency, and rotate the equilibrium magnetisation to $x$ with a short $90^\circ$ pulse about $y$.
\item Lock along $x$ with $\nu_n=|J|$ for $\tau=1/(\sqrt2\,\Delta\nu)$.
\item Store until the triplet populations are equal and all coherences among the four states have gone, while the singlet population is still substantially intact.
\item Repeat the lock with the same phase, nutation frequency and length, then detect the magnetisation along $x$.
\end{enumerate}
For the example, each lock has a nutation frequency of 20 Hz and lasts 0.354 s. The reference for the yield is the signal detected directly after step 1. If the storage factor is $\eta$ and the pulses have transfer probabilities $p_1$ and $p_2$, the expected ratio is $\tfrac23\eta p_1p_2$. To set the field, scan $\nu_n$ in steps smaller than $0.41\,\Delta\nu$ with the lock length near $\tau$; a length near $2\tau$ would give almost no signal at the match. To set the duration, vary the lock length at the best $\nu_n$ and take the first maximum. The numerical output lists the values for the example.

\section*{Calculated quantities}
\begin{verbatim}
scalar coupling J = 20.0 Hz
shift difference = 2.0 Hz
ratio r = shift difference / J = 0.100
singlet-triplet coupling = 0.7071 Hz
two-level splitting, formula = 1.4142 Hz
minimum gap, exact = 1.4140 Hz
crossing shift above J, exact = 0.01247 Hz
crossing shift above J, formula = 0.01250 Hz
transfer time, formula = 0.3536 s
time of first maximum, exact = 0.3537 s
population deviations after first pulse (dimensionless):
  T+ = 0.99908
  T0 = 0.00000
  T- = 0.00023
  S = -0.99931
net transfer q, exact = 0.99931
net transfer q, formula = 0.99930
loss coefficient (1-q)/r^2 at r = 0.005: 0.07038
loss coefficient, formula = 0.07031
round-trip yield with filter = 0.66575
ideal limit = 0.66667
best yield found over arbitrary unitaries = 0.66667
two pulses without filter, yield = 0.99978
yield with both pulses of half length = 0.16643
yield for J of opposite sign = 0.66575
best nutation frequency in scan = 20.0 Hz
largest yield more than 5 Hz from match = 0.00106
yield at nutation error -1.0 Hz = 0.2229
yield at nutation error -0.5 Hz = 0.5098
yield at nutation error +0.5 Hz = 0.5233
yield at nutation error +1.0 Hz = 0.2355
half-yield nutation errors, exact = -0.803, 0.828 Hz
half-yield nutation error, two-level = 0.816 Hz
largest free-evolution singlet mixing = 0.00990
\end{verbatim}
